# March conditions for detecting address decoder faults

## Statement

Let $x\in\{0,1\}$ be fixed and let $\bar x=1-x$. A march test detects every static address decoder fault of the model below if it contains both elements

$$\Uparrow(r\,x,\ldots,w\,\bar x)\qquad\text{and}\qquad \Downarrow(r\,\bar x,\ldots,w\,x),$$

provided that the last write operation carried out before the first of these elements is $w\,x$, and the last one before the second is $w\,\bar x$.

A shortest sequence of this form is

$$\Updownarrow(w\,x);\quad \Uparrow(r\,x,\,w\,\bar x);\quad \Downarrow(r\,\bar x,\,w\,x).$$

It takes $5n$ operations for $n$ addresses.

## Notation and premises

A march element applies its whole list of operations to one address before it moves to the next. The arrow $\Uparrow$ denotes ascending address order, $\Downarrow$ the reverse order, and $\Updownarrow$ either order. The operation $w\,v$ writes $v$, and $r\,v$ reads and expects $v$. The dots stand for any further reads and writes, possibly none, whose expected values are those of a fault-free memory. A fault is detected when at least one read returns a value other than the expected one.

The memory has $n$ addresses and $n$ one-bit cells. The decoder assigns to each address $a$ a set $S(a)$ of cells. The premises are:

1. **Static decoder.** The sets $S(a)$ do not change during the test and are the same for reading and writing.
2. **Sound cells.** A write at $a$ stores its value in every cell of $S(a)$ and changes no other cell. A read changes no cell.
3. **Empty access.** If $S(a)$ is empty, a read at $a$ returns a value $e_a$ that stays constant during the test.
4. **Multiple access.** There is one dominant value $d\in\{0,1\}$ for the whole memory. A read at a non-empty $S(a)$ returns $d$ if at least one cell of $S(a)$ stores $d$, and $\bar d$ otherwise. Thus $d=0$ is a wired AND and $d=1$ a wired OR.

A decoder is faulty if at least one of four conditions holds: an address reaches no cell, a cell is reached by no address, an address reaches several cells, or a cell is reached by several addresses. If none of them holds, each address reaches one cell and each cell is reached by one address, so the decoder is a bijection. Conversely, a bijection satisfies none of the four conditions. Faulty therefore means "not a bijection".

A bijection that permutes the cells is rightly excluded. Each address then has a private cell, and a read returns the value last written at that address, as in a memory with $S(a)=\{a\}$.

## Proof

### Step 1: the state at the start of an element

Call a cell reachable if it belongs to at least one $S(a)$. Suppose the last write operation before some element is $w\,v$. Then every reachable cell stores $v$ when that element starts.

To see this, consider the earlier element that contains this write. At every address, $w\,v$ is the last write of the visit. The final visit that reaches a given cell therefore leaves $v$ in it. Any operations between that visit and the start of the element in question either do not reach the cell or are reads, and neither changes it.

Hence all reachable cells store $x$ at the start of the ascending element and $\bar x$ at the start of the descending element.

### Step 2: the state during an element

In the ascending element each visit ends with $w\,\bar x$. When the visit to address $b$ begins, a reachable cell therefore stores

$$\begin{cases}\bar x & \text{if it belongs to } S(a) \text{ for some } a<b,\\ x & \text{otherwise.}\end{cases}$$

In the first case the last visit that reached the cell ended by writing $\bar x$. In the second case the cell has kept its starting value. The operations represented by the dots do not alter this result, because the final write of the visit overrides them.

In the descending element the roles are exchanged. When the visit to address $a$ begins, a reachable cell stores $x$ if it belongs to $S(b)$ for some $b>a$, and $\bar x$ otherwise.

### Step 3: an address that reaches no cell

Let $S(a)$ be empty. The first read at $a$ in the ascending element expects $x$, and the first read at $a$ in the descending element expects $\bar x$. Both return the same constant $e_a$. Since $x\neq\bar x$, one of the two reads fails, and the fault is detected.

### Step 4: the remaining faults contain a shared cell

Now let every $S(a)$ be non-empty, and let the decoder be faulty. Suppose that the sets were pairwise disjoint. Their sizes would then satisfy

$$n\le\sum_a |S(a)|=\Bigl|\bigcup_a S(a)\Bigr|\le n .$$

The left inequality holds because each of the $n$ sets has at least one member, and the right one because there are $n$ cells. Equality throughout forces $|S(a)|=1$ for every $a$ and makes every cell reachable. The decoder would be a bijection, contrary to the assumption.

Therefore two addresses $a<b$ and a cell $k$ exist with

$$k\in S(a)\cap S(b).$$

### Step 5: a shared cell is detected

The dominant value $d$ equals either $\bar x$ or $x$.

**Case $d=\bar x$.** In the ascending element, address $a$ is visited before $b$. By Step 2, cell $k$ stores $\bar x$ when the visit to $b$ begins. The first operation there is $r\,x$. Since $S(b)$ contains a cell that stores the dominant value $\bar x$, the read returns $\bar x$ and fails.

**Case $d=x$.** In the descending element, address $b$ is visited before $a$. By Step 2, cell $k$ stores $x$ when the visit to $a$ begins. The first operation there is $r\,\bar x$. Since $S(a)$ contains a cell that stores the dominant value $x$, the read returns $x$ and fails.

One of the two cases applies, so the fault is detected. Steps 3 and 5 together cover every faulty decoder. The proof treats the two elements separately, so their order in the test is free as long as the stated starting conditions hold. $\blacksquare$

## Algebraic check for two addresses

For $n=2$ the result can be verified by a finite sum. Let $p_j=1$ if address 0 reaches cell $j$, and $p_j=0$ otherwise. Let $q_j$ describe address 1 in the same way. Take $x=0$ and the three-element sequence of the Statement.

At the ascending read of address 1, a reachable cell $j$ stores $p_j$. At the descending read of address 0, it stores $1-q_j$. For $d=0$ the indicator of an undetected decoder is

$$U_0=\Bigl[1-\prod_j(1-p_j)\Bigr]\Bigl[1-\prod_j\bigl(1-q_j(1-p_j)\bigr)\Bigr]\prod_j(1-p_jq_j).$$

The first factor requires address 0 to reach a cell. The second requires the ascending read at address 1 to return 0, and it vanishes if address 1 reaches no cell. The third requires the descending read at address 0 to return 1. The other two reads pass when both sets are non-empty.

For $d=1$ the same argument gives

$$U_1=\Bigl[1-\prod_j(1-q_j)\Bigr]\prod_j(1-p_jq_j)\Bigl[1-\prod_j\bigl(1-p_j(1-q_j)\bigr)\Bigr].$$

Summed over all 16 choices of the four bits, each indicator gives 2. These are the two bijections, the identity and the exchange of the cells. Every other decoder is detected.

## Numerical illustration: a shorted predecoder line

Consider a model register file with 32 entries and one port, in which reading and writing share the decoder. One bit column is followed. Write the address as $a=4h+l$, with $l=0,\ldots,3$ from the two low address bits and $h=0,\ldots,7$ from the three high ones. One predecoder raises line $P_l$, and the other raises line $Q_h$. The word line of entry $4h+l$ is high when $P_l$ and $Q_h$ are both high.

Let $P_0$ be shorted to the supply, so that it stays high. Every access in group $h$ then also selects entry $4h$:

$$S(4h)=\{4h\},\qquad S(4h+l)=\{4h,\,4h+l\}\quad(l=1,2,3).$$

The read line is assumed to be precharged to logic 1 and discharged by any selected cell that stores 0. This gives $d=0$. The test is the three-element sequence of the Statement with $x=0$:

$$\Updownarrow(w\,0);\quad\Uparrow(r\,0,\,w\,1);\quad\Downarrow(r\,1,\,w\,0).$$

Different groups share no cell, so one group can be followed by itself. The table lists the values stored in the selected cells immediately before each read, with entry $4h$ first.

| Address | Ascending: stored | Returned, expected | Descending: stored | Returned, expected |
|---|---|---|---|---|
| $4h$ | 0 | 0, 0 | 0 | 0, 1: fails |
| $4h+1$ | 1, 0 | 0, 0 | 0, 1 | 0, 1: fails |
| $4h+2$ | 1, 0 | 0, 0 | 0, 1 | 0, 1: fails |
| $4h+3$ | 1, 0 | 0, 0 | 1, 1 | 1, 1 |

The ascending element produces no failing read, because the stored 0 of the addressed entry masks the 1 in entry $4h$. The descending element produces 3 failing reads in each group. Over the 8 groups this makes 24 failing reads. Here $d=x$, so the result agrees with the second case of Step 5. Omitting the descending element from this sequence would leave the short undetected.

The first failure can also be located in time. The initial element takes $n$ operations and the ascending element $2n$. The descending element starts at address 31, where both operations proceed without a failure. The next operation, the read at address 30, fails. Its number in the sequence is

$$N_{\mathrm f}=n+2n+2+1=3n+3,$$

which equals 99. With one operation per cycle and an assumed cycle time of 1 ns, the failing read ends 99 ns after the start of the test. The complete sequence of $5n$ operations takes 160 ns.